# Choosing U for a polaron in a memory oxide: limits and scaling

**Premises.** An electron polaron occupies one spin orbital $\psi$ with filling $0\le f\le1$. The lattice, $\psi$ and all other orbitals are frozen. The semilocal energy has constant curvature $C=d^2E/df^2>0$. One $U$ acts on fixed, orthonormal metal d orbitals at sites $I$, with spin included in the occupation matrices $n_I$:

$$E_U=\frac U2\sum_I\mathrm{Tr}[n_I(1-n_I)],\qquad V_I=U\left(\tfrac12-n_I\right).$$

## Cancelling the curvature

Filling the orbital gives $n_I=n_I^0+fP_I$, where $(P_I)_{mm'}=\langle m|\psi\rangle\langle\psi|m'\rangle$. This matrix has rank one and trace $w_I$, the site weight, so $\mathrm{Tr}P_I^2=w_I^2$. Differentiating twice, the total curvature is

$$K=C-U\sum_I w_I^2,\qquad U_k=\frac{C}{\sum_I w_I^2}.$$

At $U_k$ the energy is linear in $f$. Otherwise it departs from the straight line between $f=0$ and $f=1$ by $-Kf(1-f)/2$.

## Dimensional analysis

Since $f$ and $w_I$ are pure numbers, $C$ and $U$ are energies. Hence $U_k/C$ depends on the weights alone, and with $u=U/U_k$

$$K=C(1-u)=-U\sum_I w_I^2\,(1-1/u).$$

- **Small $U$ or large $C$** ($u\ll1$): $K\approx C$, with relative correction $-u$.
- **Large $U$ or small $C$** ($u\gg1$): $K\approx-U\sum_I w_I^2$, with relative correction $-1/u$.
- **Crossover:** $K$ changes sign at $u=1$. Beyond $u=2$, $|K|$ exceeds its uncorrected value $C$.

## Scaling with polaron shape

Let the d orbitals hold total weight $W\le1$: a fraction $a$ on the central site and the rest shared equally by $z$ neighbours. Then

$$U_k=\frac{C}{W^2\sigma},\qquad \sigma=a^2+\frac{(1-a)^2}{z}.$$

Expanding $1/\sigma$ and $1/W^2$ at fixed $C$ gives:

| Regime | $U_k$ with leading correction |
|---|---|
| $W=1-\eta$, small $\eta$ | $(C/\sigma)(1+2\eta)$ |
| $a=1-\delta$, small $\delta$ | $(C/W^2)(1+2\delta)$ |
| $a=\frac1{z+1}+x$, small $x$ | $\frac{(z+1)C}{W^2}\left[1-\frac{(z+1)^2x^2}{z}\right]$ |
| $r=\frac{za^2}{(1-a)^2}\gg1$ (large $z$) | $\frac{C}{W^2a^2}(1-1/r)$ |
| $r\ll1$ (small $z$) | $\frac{zC}{W^2(1-a)^2}(1-r)$ |

For small $W$, $U_k$ grows as $W^{-2}$; it is twice its $W=1$ value at $W=1/\sqrt2$. In $z$, the central and neighbour terms are equal at $r=1$, or $z=(1-a)^2/a^2$.

For the crossover in $a$, complete the square:

$$\sigma=\frac1{z+1}+\frac{z+1}{z}\left(a-\frac1{z+1}\right)^2.$$

The two terms are equal at $a_\times=(1+\sqrt z)/(z+1)$, where $U_k$ is half its evenly spread value.

## Numbers for a model oxide

Take a model d-electron polaron with assumed $C=$ 2 eV, $W=$ 0.9, $a=$ 0.9 and $z=$ 4. Then $r=$ 324, on the large-$z$ side, and $U_k=$ 3.04 eV. The first-order estimate $C(1+2\eta+2\delta)$ gives 2.80 eV, which is lower.

Holding $C$, $W$ and $z$ fixed:

| Shape | $a$ | $U_k$ (eV) |
|---|---|---|
| Localised | 0.9 | 3.04 |
| Crossover | 0.600 | 6.17 |
| Evenly spread | 0.200 | 12.3 |

For the localised shape, a trial $U=$ 4 eV lies between $U_k$ and $2U_k$. It gives $K=$ −0.632 eV: the correction has overshot, and at $f=1/2$ the energy lies 79.1 meV above the straight line.